\section*{Relaxation and Pair Correlation in Koopmans Ionization and Attachment Energies}

\section{What the frozen orbitals leave out}

Q: I compare photoelectron peaks with Hartree--Fock orbital energies and often find them close. When I do the same for electron affinities, the numbers are poor. I have been told that relaxation and correlation cancel when an electron leaves and add when one arrives. Is that a rule about signs?

A: Let us derive the signs and see. I use atomic units in the algebra. Spin orbitals $i,j$ are occupied in the neutral Hartree--Fock determinant $\Phi$, $a,b$ are empty, and $p,q,r,s$ are either. The electron leaves level $k$ or enters level $c$. With $\langle pq|rs\rangle=\int\phi_p^*(1)\phi_q^*(2)r_{12}^{-1}\phi_r(1)\phi_s(2)$, define $\langle pq||rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$. This vanishes if $p=q$ or $r=s$. The orbitals are canonical:
\begin{equation}
f_{pq}=h_{pq}+\sum_i\langle pi||qi\rangle=\varepsilon_p\delta_{pq}.
\end{equation}
The determinant has energy $\sum_i h_{ii}+\frac12\sum_{ij}\langle ij||ij\rangle$. Deleting $k$ without changing the other orbitals removes $h_{kk}$ and the pair terms with $i=k$ or $j=k$. These two sets are equal, so the factor $\frac12$ disappears:
\begin{equation}
E_N-E_{N-1}^{\rm frozen}=h_{kk}+\sum_j\langle kj||kj\rangle=\varepsilon_k .
\end{equation}
Adding $c$ gives, in the same way, $E_{N+1}^{\rm frozen}-E_N=\varepsilon_c$. With $\mathrm{IP}=E_{N-1}-E_N$ and $\mathrm{EA}=E_N-E_{N+1}$, the Koopmans values are $-\varepsilon_k$ and $-\varepsilon_c$. They omit two things: the response of the other orbitals, and the correlation energies of both species.

\section{Removing an electron}

Q: How do you separate those two omissions?

A: By perturbation theory with one common starting operator, the Fock operator of the neutral. Write $H=H_0+V$, with $H_0=\sum_p\varepsilon_p a_p^\dagger a_p$. For any determinant, zeroth plus first order is its expectation value of $H$, so the Koopmans values are complete through first order. The second-order energy is
\begin{equation}
E^{(2)}=-\sum_X\frac{|\langle X|V|\Phi\rangle|^2}{E^{(0)}_X-E^{(0)}_\Phi},
\end{equation}
where $X$ runs over the other determinants. We assume that no $X$ coupled to the starting determinant is degenerate with it.

In the neutral, single excitations have matrix element $f_{ai}=0$. Double excitations give
\begin{equation}
E_N^{(2)}=-\frac14\sum_{ijab}\frac{|\langle ij||ab\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j}.
\end{equation}
Split this sum. Let $-S$ be the part in which $k$ does not take part. In the rest, either $i=k$ or $j=k$; these equal contributions turn $\frac14$ into $\frac12$. The rest is $-L_k$, with
\begin{equation}
L_k=\frac12\sum_{iab}\frac{|\langle ki||ab\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_k-\varepsilon_i}.
\end{equation}
This is the correlation of pairs containing the departing electron. It is lost on ionization.

Now take the ion. Its single excitations no longer vanish, because its mean field lacks electron $k$:
\begin{equation}
f_{ai}^{\rm ion}=f_{ai}-\langle ak||ik\rangle=-\langle ak||ik\rangle .
\end{equation}
An excitation $i\to k$ into the hole has element $f_{ki}-\langle kk||ik\rangle=0$. The singles therefore contribute $-R_k$, where
\begin{equation}
R_k=\sum_{ia}\frac{|\langle ak||ik\rangle|^2}{\varepsilon_a-\varepsilon_i}.
\end{equation}
The term $i=k$ is zero by antisymmetry. Double excitations of the ion that avoid the hole reproduce $-S$. The others fill the hole, $ij\to ka$. The hole can be either of the two target orbitals, which again turns $\frac14$ into $\frac12$, and they contribute $-G_k$:
\begin{equation}
G_k=\frac12\sum_{i,j\ne k}\sum_a\frac{|\langle ij||ka\rangle|^2}{\varepsilon_k+\varepsilon_a-\varepsilon_i-\varepsilon_j}.
\end{equation}
These excitations were blocked in the neutral because $k$ was full. Subtracting the second-order energies,
\begin{align}
E_{N-1}^{(2)}-E_N^{(2)}&=(-S-R_k-G_k)-(-S-L_k),\\
\mathrm{IP}&=-\varepsilon_k-R_k-G_k+L_k .\label{ip}
\end{align}

Q: Why may I call $R_k$ relaxation? It came from excited determinants, like the correlation terms.

A: Because reoptimizing the orbitals of a single determinant gives the same energy at this order. Scale the perturbation, $H(\lambda)=H_0+\lambda V$, and rotate occupied orbital $i$ of the ion slightly towards $a$, with amplitude $t_{ai}$. Let $g_{ai}=-\langle ak||ik\rangle$, and take real orbitals and real rotations, so that $g$ and $t$ are real. The energy changes by
\begin{equation}
\delta E=\sum_{ai}\left[2\lambda g_{ai}t_{ai}+(\varepsilon_a-\varepsilon_i)t_{ai}^2\right]+O(\lambda t^2).
\end{equation}
Setting the derivative to zero gives $t_{ai}=-\lambda g_{ai}/(\varepsilon_a-\varepsilon_i)$. Inserting it leaves $-2+1=-1$ times $\lambda^2g_{ai}^2/(\varepsilon_a-\varepsilon_i)$, and the sum is $-\lambda^2R_k$. The omitted terms correct the curvature $\varepsilon_a-\varepsilon_i$ of each rotation and couple different rotations; since $t$ is of order $\lambda$, they are of order $\lambda^3$. A full self-consistent calculation on the ion includes them.

\section{Adding an electron}

Q: Then for attachment the relaxation should change sign?

A: Its effect on the quoted affinity is positive, but its effect on the energy of the charged species is the same as before: it lowers it. The anion's mean field contains one more electron, so $f_{ai}^{\rm anion}=\langle ac||ic\rangle$. An excitation of the added electron, $c\to a$, has element $f_{ac}+\langle ac||cc\rangle=0$. Hence the singles give $-R_c$, with
\begin{equation}
R_c=\sum_{ia}\frac{|\langle ac||ic\rangle|^2}{\varepsilon_a-\varepsilon_i}.
\end{equation}
Doubles that do not involve $c$ are common to both species and cancel. The anion has new pairs, formed by the added electron with each old one. The neutral had excitations into $c$, which are now blocked. The same factor counting gives
\begin{align}
G_c&=\frac12\sum_i\sum_{a,b\ne c}\frac{|\langle ci||ab\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_c-\varepsilon_i},\\
L_c&=\frac12\sum_{ija}\frac{|\langle ij||ca\rangle|^2}{\varepsilon_c+\varepsilon_a-\varepsilon_i-\varepsilon_j}.
\end{align}
The anion's second-order energy minus the neutral's is again $-R-G+L$. The affinity subtracts the anion's energy, so
\begin{equation}
\mathrm{EA}=-\varepsilon_c+R_c+G_c-L_c .\label{ea}
\end{equation}

So the answer to your first question is no. In both processes $R$ and $G$ stabilize the charged species and $L$ opposes them. Ionization and attachment can differ through the sizes of the terms, but not through their sign pattern.

Q: Are $R$, $G$ and $L$ positive for every level?

A: Not for every level. Let $\varepsilon_H$ and $\varepsilon_U$ be the highest occupied and lowest empty levels, counting both spins, and let $\Delta=\varepsilon_U-\varepsilon_H>0$. The denominators of $R$ and $L$ are then positive. For $G_k$ write
\begin{equation}
\varepsilon_k+\varepsilon_a-\varepsilon_i-\varepsilon_j=(\varepsilon_a-\varepsilon_j)-(\varepsilon_i-\varepsilon_k)\ge\Delta-(\varepsilon_H-\varepsilon_k).
\end{equation}
This is positive if $k$ lies less than $\Delta$ below $\varepsilon_H$. Likewise, the denominator of $G_c$ is at least $\Delta-(\varepsilon_c-\varepsilon_U)$. Outside these windows a denominator can vanish. The simple hole or added-electron state may then mix strongly with a state that has one further excitation, and a single second-order shift is no longer a sound description.

Few-electron limits show what each term needs. With one electron, $R_k=G_k=L_k=0$, because there is no partner. With two electrons, $G_k=0$, because filling the hole by a double excitation requires two remaining electrons.

\section{The propagator form}

Q: My colleague quotes a self-energy instead. Is it a different correction?

A: It is the same one when evaluated at the orbital energy. The diagonal second-order self-energy is
\begin{align}
\Sigma_{pp}(E)={}&\frac12\sum_{iab}\frac{|\langle pi||ab\rangle|^2}{E+\varepsilon_i-\varepsilon_a-\varepsilon_b}\nonumber\\
&+\frac12\sum_{ija}\frac{|\langle pa||ij\rangle|^2}{E+\varepsilon_a-\varepsilon_i-\varepsilon_j}.
\end{align}
Put $p=k$ and $E=\varepsilon_k$. The first line is $-L_k$. In the second, terms with $i=k$ or $j=k$ have denominator $\varepsilon_a-\varepsilon_j$ or $\varepsilon_a-\varepsilon_i$. The two choices cancel the $\frac12$ and give $R_k$; the rest is $G_k$. Thus $\varepsilon_k+\Sigma_{kk}=\varepsilon_k+R_k+G_k-L_k=-\mathrm{IP}$, in agreement with (\ref{ip}).

For $p=c$, the first-line terms with $a=c$ or $b=c$ give $-R_c$, the rest of that line is $-G_c$, and the second line is $+L_c$. This reproduces $-\mathrm{EA}$ from (\ref{ea}). Relaxation thus sits in the second line for removal and in the first for attachment.

Solving $E=\varepsilon_p+\Sigma_{pp}(E)$ self-consistently changes the result by about $\Sigma_{pp}\,d\Sigma_{pp}/dE$. Off-diagonal elements contribute about $|\Sigma_{pq}|^2/(\varepsilon_p-\varepsilon_q)$. Both are of fourth order in $V$ for well-separated levels. Fourth order does not mean small. In the AlN example below, the first estimate is a few hundredths of an eV or less, but the off-diagonal one is about $+0.13$ eV for level $k$ and $-0.37$ eV for level $c$. Even these are only estimates: diagonalizing the matrix $\varepsilon_q\delta_{qr}+\Sigma_{qr}(E)$, with $E$ fixed at the energy of the level in question, gives off-diagonal shifts of about $+0.16$ and $-0.53$ eV.

\section{Why the sizes can differ}

Q: If the signs agree, what could make attachment worse?

A: Count the possible excitations for $N$ occupied and $M$ empty spin orbitals, ignoring spin and symmetry restrictions. For removal, $L_k$ needs one of $N-1$ partners and a pair of empty orbitals, while $G_k$ needs a pair of remaining electrons and one empty orbital:
\begin{equation}
\frac{n(L_k)}{n(G_k)}=\frac{(N-1)M(M-1)/2}{(N-1)(N-2)M/2}=\frac{M-1}{N-2}.
\end{equation}
For attachment the roles are exchanged:
\begin{equation}
\frac{n(G_c)}{n(L_c)}=\frac{N(M-1)(M-2)/2}{N(N-1)(M-1)/2}=\frac{M-2}{N-1}.
\end{equation}
When $M$ is much larger than $N$, the count favours lost pairs in ionization, which oppose $R$, and new pairs in attachment, which reinforce $R$. This is a tendency and not a bound, since the integrals and denominators also matter.

Q: Is there a case where the difference disappears?

A: Yes, if the system has particle--hole symmetry and its Hartree--Fock determinant shares it. Take a chain with equal sites, one electron per site, nearest-neighbour hopping, and repulsion of the form $\frac12\sum_{mn}v_{mn}(n_m-1)(n_n-1)$. Exchanging electrons and holes, with alternating signs on the sites, leaves this Hamiltonian unchanged. The Hartree--Fock determinant need not share this symmetry: strong repulsion between neighbouring sites can make the charge alternate along the chain. When it does share it, with one electron on each site as in the example below, occupied and empty levels trade places, $\varepsilon\to-\varepsilon$, and the moduli of the antisymmetrized integrals are preserved. The excitation $ij\to ka$ in $G_k$ then maps onto $ci\to ab$ in $G_c$ with the same denominator. The terms $R$ and $L$ map in the same way.

Take four sites with hopping 2.5 eV and repulsion $v_{mn}=U/(1+|m-n|)$, $U=6.0$ eV, and let $k$ be the highest occupied and $c$ the lowest empty level. Both processes have $R=0.031$, $G=0.049$ and $L=0.165$ eV. The charged species rises by $0.165-0.031-0.049=0.085$ eV in each case. Here attachment also shows partial cancellation, and the lost pairs win.

The numerical check also uses a chain with unequal sites. It compares the second-order shifts with derivatives of energies from full diagonalization, and $R$ with the energy gained by reoptimizing orbitals.

\section{Numbers for a molecule}

Q: Can you show the terms for a real molecule?

A: Take AlN in a triplet state with the bond set to 1.8 angstrom. The reference is unrestricted Hartree--Fock (UHF) in the cc-pVDZ basis plus one diffuse $s$ and one diffuse $p$ shell on each atom, 40 functions in all. I use the lowest converged solution found from several starts. It is not the lowest that exists: another UHF solution lies about 0.014 eV below it and is reached by following an internal instability, so the reference is a saddle point of the UHF energy. The formulas need only the canonical orbitals of a stationary determinant, but the numbers describe this solution and not a proven ground state. Level $k$ is the highest occupied spin orbital, of $\sigma$ type. Level $c$ is one of two degenerate lowest empty $\pi$ spin orbitals. Reflection symmetry forbids mixing of the $x$ and $y$ components in an axially symmetric reference, so the diagonal formula can be used for either. All entries are in eV:
\begin{center}
\begin{tabular}{lrrrr}
 & Koopmans & $R$ & $G$ & $L$\\
IP & 8.283 & 0.493 & 0.560 & 0.890\\
EA & 0.046 & 0.203 & 0.808 & 0.145
\end{tabular}
\end{center}
Equations (\ref{ip}) and (\ref{ea}) give
\begin{align}
\mathrm{IP}&=8.283-0.493-0.560+0.890=8.120\ \mathrm{eV},\\
\mathrm{EA}&=0.046+0.203+0.808-0.145=0.912\ \mathrm{eV}.
\end{align}
For ionization the pair terms together give $0.890-0.560=+0.330$ eV, against $-0.493$ eV from relaxation. The net shift is $-0.163$ eV. For attachment the pair terms give $0.808-0.145=+0.663$ eV, on top of $+0.203$ eV from relaxation. The net shift is $+0.866$ eV, and most of it comes from the new pairs. These numbers are not converged with respect to the basis. With cc-pVTZ and the same diffuse shells, $R_k$ and $R_c$ move by 0.01 eV or less, but $L_k$ rises to 1.10 eV and $G_c$ to 0.97 eV. The net shifts become about $+0.01$ eV for ionization and $+1.00$ eV for attachment. The contrast between the two processes survives, while the sign of the small ionization shift does not.

Q: Does the number of empty orbitals really matter here?

A: We can test that by keeping only the lowest $M$ empty spin orbitals in the sums, with the reference unchanged. Energies are again in eV:
\begin{center}
\begin{tabular}{rrrrr}
$M$ & $G_k$ & $L_k$ & $G_c$ & $L_c$\\
12 & 0.096 & 0.105 & 0.026 & 0.068\\
30 & 0.254 & 0.299 & 0.393 & 0.092\\
60 & 0.560 & 0.890 & 0.808 & 0.145
\end{tabular}
\end{center}
With 12 orbitals the pair terms nearly balance in ionization, and in attachment they oppose relaxation by $0.068-0.026=0.042$ eV. With all 60, $L_k$ exceeds $G_k$ and $G_c$ far exceeds $L_c$. From the first cut to the last, the balance thus shifts in the direction of the count, although the ratios $L_k/G_k$ and $G_c/L_c$ do not rise steadily at the cuts in between. Number alone is not the cause, however, because the added orbitals also differ in kind. If we leave out the eight empty spin orbitals whose individual removal lowers $G_c$ most, only 19\% of $G_c$ remains when the degenerate pairs are aligned along common $x$ and $y$ axes, and roughly 22 to 36\% for random orientations of those pairs. The count alone would leave 75\%.

Nor does the count estimate the size of the terms. AlN has $N=20$, so it gives ratios of $59/18\approx3.3$ for ionization and $58/19\approx3.1$ for attachment. The energies give $0.890/0.560\approx1.6$ and $0.808/0.145\approx5.6$. In particular, $G_k$ is not small: it is larger than $R_k$.

\section{How good are the Koopmans values?}

Q: The second-order terms shift the ionization energy by less than the affinity. Does that prove Koopmans is accurate for ionization?

A: No, that needs a better reference. I computed UCCSD(T) energy differences for the same charged configurations, relaxing the orbitals of each species first. The core orbitals are frozen in the correlation step, and the basis is small. This is a higher-level comparison and does not stand for experiment.

It gives an ionization energy of 8.25 eV. The Koopmans value is 0.03 eV above it, while the second-order value is $8.250-8.120=0.13$ eV below it. In this basis, adding the second-order terms makes the agreement slightly worse. That ordering should not be generalized, because the basis error is larger than either difference. Going to cc-pVTZ with the same diffuse shells raises the frozen-core UMP2 ionization energy by 0.17 eV, which suggests a reference value near 8.4 eV. The Koopmans and second-order values in that basis, 8.30 and 8.31 eV, would then both lie about 0.1 eV below it. The Koopmans value is thus good to about 0.1 eV, and the agreement to 0.03 eV is partly an accident of the small basis.

A separation that is not limited to second order uses the UHF energy differences as an intermediate stage. From Koopmans to relaxed UHF to UCCSD(T),
\begin{align}
\mathrm{IP}:&\quad 8.283\to7.540\to8.250\ \mathrm{eV},\\
\mathrm{EA}:&\quad 0.046\to0.412\to1.733\ \mathrm{eV}.
\end{align}
For ionization the steps are $-0.743$ and $+0.710$ eV, which almost cancel in this basis; the estimate for the larger basis is about $-0.75$ and $+0.86$ eV. For attachment they are $+0.366$ and $+1.321$ eV, which add. The Koopmans affinity is 1.69 eV below the UCCSD(T) value, and second order recovers about half of that difference. Full relaxation also exceeds $R$ in both cases, so the higher-order response of the orbitals is not negligible.

Q: Should I trust the two reference values equally?

A: No. The ion has $\langle S^2\rangle=3.805$, close to the quartet value of 3.75. The anion has 1.383, far from the doublet value of 0.75. Its UHF determinant mixes spin states. Relaxation is not the origin of this mixing, since the frozen-orbital anion already has 1.479. The Koopmans value is therefore affected too, and the division of the attachment error into relaxation and correlation is not a clean one. The anion's UCCSD(T) energy starts from this contaminated determinant as well. I would rely on the direction of the attachment error and treat its size as a rough estimate.

Q: What should I conclude when I next read an orbital energy as a peak position?

A: Treat the agreement as a balance that has to be checked for each level. In AlN, the occupied level just below $k$ has $R=0.466$, $G=0.386$ and $L=0.873$ eV, so its second-order shift is only $-0.466-0.386+0.873\approx+0.02$ eV. For $k$ itself it was $-0.163$ eV. The balance also depends on the basis: in cc-pVTZ with the same diffuse shells the two shifts are $+0.18$ and $+0.01$ eV. In this diagonal second-order treatment, neither relaxation nor pair correlation is small for these levels, but their difference is. The off-diagonal elements discussed above can change the levels by amounts comparable to that difference or larger. For an empty level there is a further condition. If $\varepsilon_c>0$, the frozen-orbital anion is unbound, and a finite basis may merely be representing a piece of the continuum. Its orbital energy should then not be read as an affinity. Level $c$ of AlN lies at this border: $\varepsilon_c$ is $-0.046$ eV in the basis used above and $+0.009$ eV in the larger one.

\section*{Table of computed values}
\begin{verbatim}
Chain: hopping 2.5 eV, on-site repulsion 6.0 eV
Chain site energies 0.0, 1.0, 0.5, -0.7 eV; terms R, G, L in eV
  removal    R G L: 0.0382 0.0615 0.1534
  attachment R G L: 0.0265 0.0386 0.1661
  ion shift: formula 0.0537, diagonalization 0.0537 eV
  anion shift: formula 0.1010, diagonalization 0.1010 eV
  R from orbital reoptimization: ion 0.0382, anion 0.0265 eV
Symmetric chain (equal sites), R G L in eV
  removal    R G L: 0.0312 0.0489 0.1652
  attachment R G L: 0.0312 0.0489 0.1652
AlN triplet: bond 1.8 angstrom, 40 basis functions, 60 virtual spin orbitals
UHF gap 8.237 eV; <S^2> neutral 2.014, ion 3.805, anion 1.383
Sum of L over occupied 7.9535 eV; -2 E(MP2) 7.9535 eV
Levels near the gap: spin, energy, R, G, L (eV), N share, pi share
  occ a   -8.630  0.466  0.386  0.873  0.12  0.00
  occ b   -8.283  0.493  0.560  0.890  0.20  0.00 <- k
  vir b   -0.046  0.203  0.808  0.145  0.14  1.00 <- c
  vir b   -0.046  0.203  0.808  0.145  0.14  1.00
  vir a    0.588  0.085  0.319  0.142 -0.07  1.00
  vir a    0.588  0.085  0.319  0.142 -0.07  1.00
  vir a    1.222  0.019  0.178  0.025 -0.30  0.00
Ionization energy, spin b, N share 0.20, pi share 0.00
  Koopmans 8.283 eV
  R 0.493, G 0.560, L 0.890 eV
  change from R -0.493, from pairs +0.330 eV
  second-order total 8.120 eV
  Delta-UHF 7.540 eV, full relaxation 0.743 eV
  Delta-UCCSD(T) 8.250 eV, Koopmans minus this +0.033 eV
Attachment energy, spin b, N share 0.14, pi share 1.00
  Koopmans 0.046 eV
  R 0.203, G 0.808, L 0.145 eV
  change from R +0.203, from pairs +0.663 eV
  second-order total 0.912 eV
  Delta-UHF 0.412 eV, full relaxation 0.366 eV
  Delta-UCCSD(T) 1.733 eV, Koopmans minus this -1.687 eV
Truncated virtual space: count, removal G L, attachment G L (eV)
   12  0.096 0.105  0.026 0.068
   30  0.254 0.299  0.393 0.092
   60  0.560 0.890  0.808 0.145
\end{verbatim}
